Polarization slope and gradient stiffness at a superlattice interface

**Q:** I am computing the polarization profile of a ferroelectric superlattice. I solve a second-order equation in each layer and join the pieces by making P and its slope P' continuous at the interface. A corner in P would mean an infinite second derivative, so I take smoothness as given. Is the joining correct?

**A:** Continuity of P is correct. Continuity of P' is not justified in general, and the energy tells you what replaces it. Which way does the polarization point?

**Q:** In the layer plane, along x. The layers are stacked along z, and P depends on z.

**A:** Then ∂P/∂x = 0, so there is no bound charge at the interfaces. I also take the lateral ends as shorted, so the field along x is zero. The mean-field energy per area is

F = ∫ [ g P'²/2 + a P²/2 + b P⁴/4 ] dz.

The gradient stiffness g is positive. All three coefficients are constant within a layer and jump at z = 0: g = g1 for z < 0 and g = g2 for z > 0. For now the interface has no energy of its own. Tell me first why P itself should be continuous.

**Q:** I assumed that it follows from minimizing F.

**A:** It comes before the minimization, as a condition for F to be finite. Let P drop by ΔP across a zone of width w centred on the interface. Write P' as (1/√g)(√g P') and apply the Cauchy–Schwarz inequality:

(ΔP)² = (∫ P' dz)² ≤ (∫ dz/g)(∫ g P'² dz).

Half of the zone lies in each layer, so ∫ dz/g = (w/2)(1/g1 + 1/g2). The gradient energy therefore obeys

∫ g P'²/2 dz ≥ (ΔP)² / [w(1/g1 + 1/g2)].

This diverges as w → 0, so a jump in P is excluded. A jump in P' is not, because g P'²/2 stays finite on both sides of a corner.

**Q:** So a corner is allowed. Does the minimum make use of it?

**A:** Vary P by a continuous δP. The change of F is

δF = ∫ [ g P' δP' + (aP + bP³) δP ] dz.

Integrate the first term by parts in each layer separately, since g jumps between them. Layer 1 has its upper end at z = 0 and contributes +g1 P'(0−) δP(0). Layer 2 has its lower end there and contributes −g2 P'(0+) δP(0). I take the polarization to point the same way in every period. Then P' = 0 at the middle planes of the layers by symmetry, so nothing comes from there. Hence

δF = ∫ [ −(gP')' + aP + bP³ ] δP dz + [ g1 P'(0−) − g2 P'(0+) ] δP(0),

with the integral taken over the layer interiors. Since δP is arbitrary inside the layers, the first bracket vanishes:

(gP')' = aP + bP³.

Since δP(0) is also arbitrary, the second bracket vanishes:

g1 P'(0−) = g2 P'(0+).

The quantity gP', which I will call the flux, is continuous. The slope jumps by the factor P'(0+)/P'(0−) = g1/g2, unless the flux is zero or the stiffnesses are equal.

**Q:** My equation was gP'' = aP + bP³. The right side is finite, so P'' is finite and P' cannot jump. Where does that fail?

**A:** Your equation is correct inside a layer, where g is constant. Across the interface the product rule gives

(gP')' = gP'' + g'P',

and you have dropped g'P', which is concentrated where g changes. Integrate the full equation from −ε to ε instead:

g2 P'(ε) − g1 P'(−ε) = ∫ (aP + bP³) dz.

The integrand is bounded, so the right side vanishes with ε. What must stay bounded is the derivative of the flux. The infinite P'' at the corner is cancelled by the infinite g'P'.

**Q:** Would different Landau coefficients a and b also make a corner?

**A:** Not by themselves. With g1 = g2, continuity of flux is continuity of slope, and the jumps in a and b appear in P'' = (aP + bP³)/g. I can show that control in numbers once we have an example.

**Q:** Then let us take layer 1 ferroelectric and layer 2 paraelectric.

**A:** Set a = −a1 in layer 1 and a = +a2 in layer 2, with a1, a2, b1 and b2 positive. The bulk polarization of layer 1 is P0, with P0² = a1/b1. Let the layers be much thicker than the lengths over which P varies, so that P → P0 deep in layer 1 and P → 0 deep in layer 2.

Multiply gP'' = aP + bP³ by P'. Both sides become total derivatives, so gP'²/2 equals aP²/2 + bP⁴/4 plus a constant. In layer 1 the slope vanishes at P = P0, which fixes the constant:

g1 P'²/2 = −a1(P² − P0²)/2 + b1(P⁴ − P0⁴)/4.

Insert a1 = b1P0². The right side becomes (b1/4)(P⁴ − 2P0²P² + P0⁴), so

g1 P'² = (b1/2)(P0² − P²)².

In layer 2 the slope vanishes at P = 0, and

g2 P'² = a2P² + b2P⁴/2.

Now write p = P(0) and x = p². Multiply these two equations by g1 and g2, equate the squared fluxes, and multiply by 2:

g1b1(P0² − x)² = g2(2a2x + b2x²).

As x grows from 0 to P0², the left side falls to zero and the right side rises from zero, so there is one solution in this range. Expanding gives

Ax² − 2Bx + C = 0,
A = g1b1 − g2b2,
B = g1b1P0² + g2a2,
C = g1b1P0⁴.

The required root is x = C/[B + √(B² − AC)]. It is the smaller root if A > 0 and the positive one if A < 0.

**Q:** What numbers would be sensible?

**A:** Take 20 nm layers with rough values in the range of BaTiO3 and a (Ba,Sr)TiO3 composition that is paraelectric at room temperature. Let P0 = 26 µC/cm², and let the relative permittivities along P be 400 and 2000. The 400 is two to three times what published Landau potentials give for bulk BaTiO3 at room temperature, roughly 130 to 210, with several near 190. With 190 and the same P0, the interface polarization found below would be 19.2 instead of 17.2 µC/cm², with the same slope ratio. A small field E shifts P by E divided by the curvature of the Landau energy, so for permittivities this large the curvature is close to 1/(ε₀εr), with εr the relative permittivity. In layer 1 the curvature at P0 is −a1 + 3b1P0² = 2a1, and in layer 2 the curvature at P = 0 is a2. Hence

a1 = 1/(2ε₀·400) = 1.412×10⁸ m/F,
a2 = 1/(ε₀·2000) = 5.647×10⁷ m/F.

Then b1 = a1/P0² = 2.088×10⁹ J m⁵/C⁴, and I choose b2 = 3.0×10⁹ J m⁵/C⁴. For the stiffnesses I take g1 = 2.0×10⁻¹⁰ and g2 = 1.0×10⁻¹⁰ J m³/C². Values of this size are used in phase-field models, but so are much smaller ones. For P along x varying along z the relevant component is the shear one, g44, and a common estimate for BaTiO3 is about ten times smaller. With g1 as chosen, a 180° wall in layer 1 would be about 3.4 nm wide, wider than the one or two cells usually found in BaTiO3. The ratio of 2 is an assumption made to display the effect. It is not a known property of this pair.

In SI units, with P in C/m² (1 µC/cm² is 0.01 C/m²), A = 0.118, B = 0.0339 and C = 0.00191. Therefore

x = 0.00191/(0.0339 + 0.0304) = 0.0297,

and p = √x gives 17.2 µC/cm². Polarization decreases with z, so both slopes are negative:

P'(0−) = −√(b1/2g1) (P0² − x) = −8.66 µC/cm² per nm,
P'(0+) = −√[(a2x + b2x²/2)/g2] = −17.32 µC/cm² per nm.

The flux is −17.3 mV on both sides. The softer layer takes the steeper slope.

**Q:** You put flux continuity into that calculation. Does the energy alone produce it?

**A:** Minimizing F directly on a grid, with no condition on slope or flux at the interface, gives slopes of −8.660 and −17.320 µC/cm² per nm, a ratio of 1.9999. Repeating this with g2 raised to g1, and a and b still different, gives a ratio of 1.0000. That is the control you asked about. These values are in the numerical output.

The whole profile can also be written down. In layer 1 try P = P0 tanh[(z1 − z)/ℓ1]. Its slope is

P' = −(P0/ℓ1)(1 − P²/P0²) = −(P0² − P²)/(P0ℓ1).

Comparison with the first integral gives 1/(P0ℓ1) = √(b1/2g1), hence ℓ1 = √(2g1/a1) = 1.68 nm. In layer 2 try P = q/sinh[(z + z2)/ℓ2]. Using cosh² = 1 + sinh² and 1/sinh² = P²/q²,

P'² = (P² + P⁴/q²)/ℓ2².

Comparison gives ℓ2 = √(g2/a2) = 1.33 nm and q = √(2a2/b2) = 19.4 µC/cm². Both pieces must equal p at z = 0, which requires z1 = 1.34 nm and z2 = 1.29 nm. The formulas assume infinitely thick layers, whereas the half-layers are 10 nm. The largest difference from the minimized profile is 0.008 µC/cm².

**Q:** What happens if one stiffness is much larger than the other?

**A:** Keep g1 and the Landau coefficients fixed and look at the equation for x. If g2 → 0, its right side vanishes, so x → P0². The ferroelectric then stays near its bulk value up to the interface, and its slope there goes to zero. If g2 → ∞ and layer 2 stays much thicker than ℓ2, x must go to zero. The stiff layer then pins the interface polarization near zero, and nearly the whole drop takes place in layer 1. At fixed thickness this ends when ℓ2, which grows as √g2, exceeds the layer. Layer 2 then becomes nearly uniform, and p levels off at a finite value, about 4.7 µC/cm² for the 20 nm layers here. Slope matching does worse in both limits, because it forces a common slope where the two differ without bound in ratio.

**Q:** In the example itself, how wrong was my matching?

**A:** Equating the slopes rather than the fluxes gives

(b1/g1)(P0² − x)² = (2a2x + b2x²)/g2.

Its solution is p = 12.9 µC/cm² with a common slope of −11.6 µC/cm² per nm. The interface polarization is 25% below the correct value.

To see the cost in energy, hold p fixed and minimize over the rest of the profile. Let Δf be the Landau energy density above its bulk value in the same layer. The inequality u² + v² ≥ 2uv, with u² = gP'²/2 and v² = Δf, gives

gP'²/2 + Δf ≥ |P'| √(2gΔf).

Equality holds when gP'²/2 = Δf, which is the first integral. So the least energy at given p, for 0 < p < P0, is

W(p) = ∫ₚ^P0 √(g1b1/2) (P0² − P²) dP + ∫₀^p √[g2(a2P² + b2P⁴/2)] dP.

Differentiate with respect to p. The first integral has p as its lower limit and therefore gives a minus sign:

dW/dp = −√(g1b1/2) (P0² − p²) + √[g2(a2p² + b2p⁴/2)]
= g1P'(0−) − g2P'(0+).

Both terms in the first line increase with p. Hence dW/dp crosses zero once, from negative to positive, and the flux-matched value is the minimum.

For your solution both slopes are −s, with s = 11.6 µC/cm² per nm. Then dW/dp = −(g1 − g2)s = −11.6 mV. The energy still falls when p is raised, so your profile is not stationary. It lies 0.26 mJ/m² above the minimum of 2.12 mJ/m², an excess of 12%.

**Q:** Suppose I insist on a smooth profile but optimize it. Could it reach the same energy?

**A:** It can come as close as you like. Cut out a zone of width w around the corner and replace it by a cubic that matches P and P' at both ends. The slope stays bounded as w shrinks, so the energy changes by an amount of order w. But equality in the bound above, together with flux matching, requires the corner. In this model with g1 ≠ g2, the smooth profiles therefore approach the minimum energy without attaining it.

**Q:** Real interfaces are not mathematical steps. Does the corner then disappear?

**A:** Strictly, yes. If g(z) is continuous, as in a graded layer, continuity of gP' makes P' continuous too. But across a mixing zone of width w the flux changes by at most w times the largest |aP + bP³|. For a narrow zone the flux is nearly constant, and P' has to change by nearly the factor g1/g2 inside it. The corner is the limit of a rapid bend.

Grid refinement separates the two cases. Take the largest change of slope between neighbouring grid intervals, and halve the spacing. For the sharp interface this change is multiplied by 1.005, so the jump remains. For coefficients varying linearly over 0.8 nm it is multiplied by 0.504, as expected of a continuous slope.

**Q:** And if the interface does have its own energy?

**A:** Add λP(0)²/2 to F. Its variation adds λp δP(0) to the boundary term, so

g2P'(0+) − g1P'(0−) = λp.

The flux now jumps. Here both slopes are negative, so a positive λ reduces the magnitude of the flux on the paraelectric side. With λ = 0.05 m²/F the slope ratio falls from 2 to 1.31.

There is a value of λ for which your slope matching gives the correct profile. Put both slopes equal to −s in the condition:

(g1 − g2)s = λp, so λ = (g1 − g2)s/p = 0.090 m²/F.

Here s and p are the slope-matched values. Minimizing with this λ does give equal slopes. To judge its size, consider a thin sheet of thickness t in which a is raised by a1 + a2, the difference between the layers. For small t its added energy is (a1 + a2)t p²/2, so λ = (a1 + a2)t. The value above corresponds to t = 0.46 nm, about one unit cell. A smooth-looking profile is thus no proof of equal stiffness. One altered cell could nearly hide the kink at the resolution of a cell: in the chain introduced below, raising a by a1 + a2 in the interface cell makes the drops on its two sides equal within about 5%. In the continuum, a sheet of finite thickness changes only a, so the jump by g1/g2 remains at the step in g and is offset by the bending across the sheet.

**Q:** If one cell matters that much, can I trust a continuum corner at all?

**A:** As a boundary condition for the continuum model, yes. As a picture of individual cells, with care. Replace the continuum by a chain with spacing c = 0.4 nm and put one half-and-half cell at the interface. Let d1 and d2 be the drops of P on its two sides. Force balance on that cell reads

g1d1 − g2d2 = (c²/2)[(−a1p + b1p³) + (a2p + b2p³)].

The right side vanishes as c², while the drops are proportional to c, so the continuum condition returns for small c. At 0.4 nm the drops are 3.0 and 5.2 µC/cm², with a ratio of 1.72 instead of 2. The interface polarization is 17.0 µC/cm², 1.5% below the continuum value.

**Q:** How would this compare with a real BaTiO3/(Ba,Sr)TiO3 superlattice?

**A:** The polarization and permittivities are of a realistic order. The stiffnesses are the least certain inputs, in size as well as in ratio. If both were ten times smaller, ℓ1 and ℓ2 would be 0.53 and 0.42 nm, about one cell, and the ratio of drops in the chain would be 1.3 instead of 1.72. The continuum corner would then be a poor picture of the cells. In-plane polarization of BaTiO3 films is favoured by tensile strain, which also shifts the Landau coefficients. With all other inputs held fixed, the example responds as follows.

- Intermixing over 0.8 nm lowers p to 16.4 µC/cm². The slopes 0.4 nm either side of the centre are −6.6 and −10.8 µC/cm² per nm, against −6.1 and −10.4 at the same places for a sharp interface.
- Heating by 20 K, with a rough Curie constant of 1.5×10⁵ K in both layers, lowers p to 15.7 µC/cm². This may overstate the effect in BaTiO3: the model lowers P0 by 5.5%, while several published potentials with higher-order terms give about 1.4 to 3%, although one sixth-order set often used for films gives nearly 7%.
- An extra tensile strain of 0.1%, with a rough shift of a by −2×10¹⁰ m/F per unit strain, raises p to 19.2 µC/cm².
- A residual lateral field of 10 kV/cm raises p to 17.9 µC/cm² and leaves 1.8 µC/cm² in the middle of layer 2.

Heating, strain and field change aP + bP³ or add a bounded term to it. They move p but leave the slope ratio at g1/g2, as long as they do not alter g.

**Q:** Is there something that does alter g?

**A:** Flexoelectric coupling does. Let e be the shear strain, C44 the shear modulus and φ the flexocoupling. If the film is free of shear stress, minimize C44e²/2 − φeP' over e. This gives e = φP'/C44 and an energy −φ²P'²/(2C44), so g is lowered by φ²/C44. With rough values of 2 V and 120 GPa in both layers, the reduction is 3.3×10⁻¹¹ J m³/C². The slope ratio becomes

(2.0 − 0.33)/(1.0 − 0.33) = 2.5.

Of the effects sized here that act on a sharp interface without its own energy, this one moves the continuum ratio. The stiffnesses to use in the condition are the softened ones. This requires φ²/C44 to be smaller than g in both layers. If the stiffnesses were ten times smaller, the same 2 V would make the softened g negative, and the energy would have no minimum without higher gradient terms.

**Q:** And thermal fluctuations?

**A:** A uniform fluctuation in a volume V of layer 2 costs at least a2P²V/2. Setting the mean of this quadratic energy to kT/2 gives an upper estimate P² = kT/(a2V), since gradients and the quartic term add further cost. At 300 K the root-mean-square bound is 17.6 µC/cm² for a cube of side ℓ2, as large as p itself. For a slab of thickness ℓ2 and lateral size 100 nm × 100 nm it is 0.23 µC/cm². Including the gradient energy, with an isotropic stiffness g2 and no depolarizing fields, lowers the value for the cube to about 5 µC/cm². That is still comparable with the drop of P across one cell near the interface. The kink therefore belongs to the laterally averaged profile, not to an instantaneous snapshot of a few cells.

The model also leaves out domains, out-of-plane polarization and the sixth-order Landau term, which matters for the first-order transition of BaTiO3. I have not sized those. A sixth-order term would change p, but it adds only a bounded P⁵ term to the bulk equation, so the flux condition would survive.

**Q:** Then in my calculation I should keep P continuous, replace P' by gP', and add λP(0) when the interface has its own energy.

**A:** Yes, with the sign as above: the flux on the right minus the flux on the left equals λP(0). If your software discretizes gP'' with a g that depends on z, change that too. Discretize (gP')', or minimize the discretized energy, and continuity of flux will come out without being imposed. An interface energy must be put in explicitly, either as λP(0)²/2 in the energy or as λP(0) in the force balance of the interface node.

Computed results

```
INPUTS (rough; stiffness ratio assumed)
layer thickness each 20 nm, cell 0.4 nm
P0 26.0 uC/cm2; permittivity 1, 2: 400, 2000
a1, a2 = 1.412e+08, 5.647e+07 m/F
b1, b2 = 2.088e+09, 3.000e+09 J m5/C4
g1, g2 = 2.0e-10, 1.0e-10 J m3/C2
MAIN RESULT
lengths sqrt(2g1/a1), sqrt(g2/a2) = 1.683, 1.331 nm
profile shifts z1, z2 = 1.343, 1.288 nm
sinh amplitude sqrt(2a2/b2) = 19.40 uC/cm2
interface P: formula 17.233, minimizer 17.233 uC/cm2
slope in 1: formula -8.660, minimizer -8.660 uC/cm2/nm
slope in 2: formula -17.321, minimizer -17.320 uC/cm2/nm
slope ratio 2/1, minimizer: 1.9999
flux g P' in 1, 2: -17.321, -17.320 mV
largest profile error 0.0080 uC/cm2
interface-region energy 2.124 mJ/m2
slope ratio with equal stiffness 1.0000
WRONG SLOPE MATCHING
interface P 12.902 uC/cm2, slope -11.643 uC/cm2/nm
energy excess 0.2626 mJ/m2 (12.36 %)
flux mismatch dW/dP -11.64 mV
FORCED DROP P0 TO 0 IN A THIN ZONE
width 0.10 nm: 45.0 mJ/m2
width 0.01 nm: 450.7 mJ/m2
INTERFACE ENERGY
lambda 0.050 m2/F: slope ratio 1.306
lambda that hides the kink 0.0902 m2/F
same divided by (a1+a2): 0.457 nm
GRID HALVED: largest slope step changes by factor
sharp 1.005, smeared 0.504
NEGLECTED EFFECTS
mixing over 0.8 nm: interface P 16.38 uC/cm2
 slopes at -/+0.4 nm -6.60, -10.84 uC/cm2/nm
 same places, sharp -6.14, -10.44 uC/cm2/nm
cell chain: interface P 16.98 uC/cm2
 drops per cell 3.02, 5.20 uC/cm2
 ratio of drops 1.721
heating 20 K (Curie constant 1.5e+05 K):
 interface P 15.69 uC/cm2
tensile strain +0.1 % (da/du -2e+10 m/F):
 interface P 19.21 uC/cm2
lateral field 10 kV/cm: interface P 17.87 uC/cm2
 P in middle of layer 2: 1.75 uC/cm2
flexocoupling 2 V, shear modulus 120 GPa:
 g lowered by 3.33e-11 J m3/C2, slope ratio 2.500
thermal rms P bound at 300 K, layer 2:
 cube of side 1.33 nm: 17.6 uC/cm2
 slab 1.33 nm x (100 nm)^2: 0.23 uC/cm2
```
